# Parabolic growth of a nitride layer on a nitrogen-dissolving metal

A nitride layer that grows on a thick metal while nitrogen dissolves into that metal has, under the conditions given below, a thickness $Z$ that obeys

$$Z^2=k_p t,\qquad k_p=4\gamma^2D_1, \tag{1}$$

where $D_1$ is the nitrogen diffusivity in the nitride and the number $\gamma$ is the only positive root of

$$\sqrt\pi\,\gamma=S_1\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma}-S_2\sqrt\varphi\,\frac{e^{-\gamma^2/\varphi}}{\operatorname{erfc}(\gamma/\sqrt\varphi)}, \tag{2}$$

$$S_1=\frac{C_s-C_1}{C_1-C_2},\qquad S_2=\frac{C_2-C_0}{C_1-C_2},\qquad \varphi=\frac{\beta^2D_2}{D_1}.$$

Every $C$ is a nitrogen content in atoms per metal atom: $C_s$ at the gas side of the nitride, $C_1$ on the nitride side of the interface, $C_2$ on its metal side, and $C_0$ in the metal at the start. $D_2$ is the diffusivity in the metal, and $\beta$ is the volume per metal atom in the nitride divided by that in the metal. The first term on the right of (2) is the supply through the layer, the second is the loss into the metal, and the left side is what remains for converting metal into nitride.

The conditions are these. The front is planar and the metal semi-infinite. Nitrogen alone moves, with a constant diffusivity in each phase. The nitride exists from $t=0$, its surface stays at $C_s$, and both sides of the interface stay at their equilibrium contents, with $C_s>C_1>C_2\ge C_0$. All expansion is normal to the surface, and the small volume changes within each phase are neglected.

Because the metal swells when it turns into nitride, ordinary distance is an awkward coordinate. Let $y$ instead measure depth by the thickness of original metal that holds the same metal atoms. In the nitride, distance from the surface is then $z=\beta y$. If $\Omega$ is the volume per metal atom in the metal, the nitride holds $c/(\beta\Omega)$ nitrogen atoms per volume, and Fick's law gives the flux

$$-D_1\frac{\partial}{\partial z}\frac{c}{\beta\Omega}=-\frac{1}{\Omega}\frac{D_1}{\beta^2}\frac{\partial c}{\partial y}.$$

One factor $1/\beta$ comes from the dilution and one from the stretched distance. A slice $dy$ always holds $dy/\Omega$ metal atoms per area, so nitrogen conservation reads $\partial c/\partial t=-\partial J/\partial y$, where $J$ is the flux multiplied by $\Omega$. Hence

$$J=-a\frac{\partial c}{\partial y},\qquad \frac{\partial c}{\partial t}=a\frac{\partial^2c}{\partial y^2},\qquad a_1=\frac{D_1}{\beta^2},\quad a_2=D_2, \tag{3}$$

with $a_1$ in the nitride and $a_2$ in the metal. This makes $\varphi=a_2/a_1$.

Let the interface lie at $y=Y(t)$, so that $Y$ is the thickness of consumed metal and $Z=\beta Y$. When it advances by $dY$, the content of that slice rises from $C_2$ to $C_1$. The nitrogen needed is the difference between what arrives and what leaves:

$$(C_1-C_2)\frac{dY}{dt}=J_1-J_2. \tag{4}$$

The data contain no length, so we seek a solution in which $c$ depends on $y/\sqrt t$ alone. The interface, having fixed contents, must then sit at a fixed value of $y/\sqrt t$, which we write as $Y=2\gamma\sqrt{a_1t}$. Multiplication by $\beta$ gives $Z=2\gamma\sqrt{D_1t}$, which is (1).

With $\eta=y/(2\sqrt{at})$ we have $\partial c/\partial t=-(\eta/2t)\,c'$ and $a\,\partial^2c/\partial y^2=c''/(4t)$. Equation (3) becomes $c''=-2\eta c'$, so $c'\propto e^{-\eta^2}$ and $c$ is a constant plus a multiple of an error function. The boundary contents fix the constants:

$$c=C_s-(C_s-C_1)\frac{\operatorname{erf}\!\big(y/2\sqrt{a_1t}\big)}{\operatorname{erf}\gamma}\quad(y<Y),$$

$$c=C_0+(C_2-C_0)\frac{\operatorname{erfc}\!\big(y/2\sqrt{a_2t}\big)}{\operatorname{erfc}u}\quad(y>Y),\qquad u=\frac{\gamma}{\sqrt\varphi}. \tag{5}$$

Here $u$ is $Y/(2\sqrt{a_2t})$. Since the derivative of $\operatorname{erf}(y/2\sqrt{at})$ with respect to $y$ is $e^{-y^2/4at}/\sqrt{\pi at}$, the two interface fluxes are

$$J_1=(C_s-C_1)\sqrt{\frac{a_1}{\pi t}}\,\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma},\qquad J_2=(C_2-C_0)\sqrt{\frac{a_2}{\pi t}}\,\frac{e^{-u^2}}{\operatorname{erfc}u}.$$

The interface speed is $dY/dt=\gamma\sqrt{a_1/t}$. All three quantities fall as $t^{-1/2}$, so time drops out of (4). Division by $(C_1-C_2)\sqrt{a_1/\pi t}$ turns (4) into (2).

To show that there is one root, write $g(u)=e^{-u^2}/\operatorname{erfc}u$, so that the loss term is $S_2\sqrt\varphi\,g(\gamma/\sqrt\varphi)$. Its logarithmic derivative is

$$\frac{g'}{g}=2\left(\frac{g}{\sqrt\pi}-u\right).$$

For $s>u>0$ we have $1<s/u$, hence $\int_u^\infty e^{-s^2}ds<\int_u^\infty (s/u)e^{-s^2}ds=e^{-u^2}/(2u)$. This means $\operatorname{erfc}u<e^{-u^2}/(\sqrt\pi u)$, or $g>\sqrt\pi\,u$, and $g$ rises. The supply term falls from infinity to zero as $\gamma$ grows, while the loss term does not fall and $\sqrt\pi\gamma$ rises from zero to infinity. The two sides of (2) therefore meet once. Moreover $\operatorname{erf}\gamma>(2\gamma/\sqrt\pi)e^{-\gamma^2}$, because the integrand $e^{-s^2}$ is smallest at the upper end. The supply term is thus below $S_1\sqrt\pi/(2\gamma)$, and (2) gives $\gamma^2<S_1/2$, that is, $k_p<2S_1D_1$.

Dissolution slows growth but cannot stop it within this model, because a thin enough layer passes any flux the metal demands. A larger $S_2$ raises the loss at every $\gamma$ and lowers the root. So does a larger $\varphi$, which needs a bound on the other side. Define

$$h(u)=\operatorname{erfc}u-\frac{2}{\sqrt\pi}\frac{u\,e^{-u^2}}{2u^2+1},\qquad h'(u)=-\frac{4}{\sqrt\pi}\frac{e^{-u^2}}{(2u^2+1)^2}<0.$$

Since $h$ vanishes at infinity and falls, it is positive, which gives $g<\sqrt\pi\,(u+1/2u)$. Then $d\ln(g/u)/du=2g/\sqrt\pi-2u-1/u<0$. The loss term equals $S_2\gamma\,g(u)/u$. At fixed $\gamma$ a larger $\varphi$ means a smaller $u$, hence a larger loss.

The two bounds also settle the case of a metal in which nitrogen hardly moves. For $\varphi\to0$, $u$ is large and $g\to\sqrt\pi\,u$, so the loss term becomes $\sqrt\pi S_2\gamma$. Moving it to the left and multiplying by $C_1-C_2$ gives

$$\sqrt\pi\,\gamma\,(C_1-C_0)=(C_s-C_1)\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma}.$$

The front then has to raise each slice of metal from $C_0$ all the way to $C_1$, with no help from nitrogen sent ahead.

The opposite case is a thin layer above a deep diffusion zone: $\gamma\ll1$ and $u\ll1$. The expansions are

$$\frac{e^{-\gamma^2}}{\operatorname{erf}\gamma}=\frac{\sqrt\pi}{2\gamma}\,\frac{1-\gamma^2+\dots}{1-\gamma^2/3+\dots}=\frac{\sqrt\pi}{2\gamma}\Big(1-\frac{2\gamma^2}{3}+\dots\Big),\qquad g(u)=1+\frac{2u}{\sqrt\pi}+\dots$$

Inserting them in (2), using $\sqrt\varphi\,u=\gamma$, and multiplying by $\gamma/\sqrt\pi$ gives

$$A\gamma^2+B\gamma-\frac{S_1}{2}=0,\qquad A=1+\frac{S_1}{3}+\frac{2S_2}{\pi},\qquad B=S_2\sqrt{\frac{\varphi}{\pi}}. \tag{6}$$

If dissolution is absent, $B=0$ and $k_p=2D_1(C_s-C_1)/[C_1-C_2+(C_s-C_1)/3]$. The term with $1/3$ arises because the layer's own gradient stores nitrogen as the layer grows, which lowers the flux that reaches the interface. If dissolution takes nearly all the nitrogen, $B^2\gg 2AS_1$, the square term can be dropped, and $\gamma=S_1/(2B)$. Then

$$k_p=4D_1\frac{\pi S_1^2}{4S_2^2\varphi}=\pi\left(\frac{C_s-C_1}{C_2-C_0}\right)^2\frac{D_1^2}{\beta^2D_2}. \tag{7}$$

Growth is still parabolic, but its constant is no longer proportional to $D_1$. The layer settles at the thickness through which it can just feed the metal, and the jump $C_1-C_2$ has dropped out. If both diffusivities are thermally activated, with energies $Q_1$ and $Q_2$, and the contents are held fixed, the apparent activation energy of $k_p$ is $2Q_1-Q_2$. A parabolic law by itself therefore does not identify $k_p$ with diffusion in the nitride alone.

Between these limits the sensitivity follows from (6). Differentiating at fixed $A$ and $S_1$ gives $(2A\gamma+B)\,d\gamma=-\gamma\,dB$. Since $B\propto\sqrt{D_2/D_1}$ and $k_p=4\gamma^2D_1$,

$$\frac{\partial\ln k_p}{\partial\ln D_2}=-\frac{B}{2A\gamma+B},\qquad \frac{\partial\ln k_p}{\partial\ln D_1}=1+\frac{B}{2A\gamma+B}. \tag{8}$$

The nitrogen budget also follows from the profiles. The surface flux is $(C_s-C_1)\sqrt{a_1/\pi t}/\operatorname{erf}\gamma$, and its time integral is the total uptake per area, multiplied by $\Omega$:

$$W=\frac{2(C_s-C_1)}{\operatorname{erf}\gamma}\sqrt{\frac{a_1t}{\pi}}. \tag{9}$$

For the part taken up by the remaining metal we integrate the excess $c-C_0$, with $c$ from (5), from $Y$ to infinity. Integration by parts gives $\int_u^\infty\operatorname{erfc}s\,ds=e^{-u^2}/\sqrt\pi-u\operatorname{erfc}u$, so

$$W_2=2(C_2-C_0)\sqrt{a_2t}\;\frac{e^{-u^2}/\sqrt\pi-u\operatorname{erfc}u}{\operatorname{erfc}u}. \tag{10}$$

The root can be tested without imposing a front. Let the content obey $\partial c/\partial t=\partial^2\Phi/\partial y^2$ everywhere, where $\Phi(c)$ rises with slope $a_2$ up to $C_2$, is flat from $C_2$ to $C_1$, and rises with slope $a_1$ above. Conservation alone then produces a jump that moves according to (4). For $C_s=1.6$, $C_1=1$, $C_2=0.3$, $C_0=0.05$, $a_1=1$ and $a_2=4$, started from uniform metal on a grid of unit cells and run to $t=10^4$, this simulation gives $\gamma=0.4155$, against $0.4157$ from (2). More than two cells from the front, the profiles differ by at most $0.0015$ nitrogen atoms per metal atom.

For an example in engineering units, take a model metal at 823 K for 10 h, with $C_s=0.249$, $C_1=0.243$, $C_2=0.003$, $C_0=0$, $D_1=3\times10^{-10}$ cm²/s, $D_2=7\times10^{-8}$ cm²/s and $\beta=1.16$. Then $C_1-C_2=0.240$, and

$$S_1=\frac{0.006}{0.240}=0.025,\quad S_2=\frac{0.003}{0.240}=0.0125,\quad \varphi=1.16^2\,\frac{7\times10^{-8}}{3\times10^{-10}}=314.$$

The root is $\gamma=0.0653$. In (2) the supply is $0.3382$ and the loss $0.2224$, which leaves $0.1158=\sqrt\pi\gamma$. The quadratic (6) gives the same root to the digits shown. Hence

$$k_p=4(0.06532)^2(3\times10^{-10})=5.12\times10^{-12}\ \text{cm}^2/\text{s}=1.84\ \mu\text{m}^2/\text{h},$$

and after 10 h $Z=\sqrt{18.4}\ \mu\text{m}=4.3$ µm, from 3.7 µm of metal. With $S_2$ set to zero and $S_1$ held fixed, the layer would reach 7.3 µm. A dissolved content of only 0.003 thus lowers $k_p$ by a factor of 2.9, because it extends over a diffusion length $2\sqrt{D_2t}=1.0$ mm. The metal holds 65 % of the nitrogen taken up. The total is $2.2\times10^{19}$ atoms/cm², a mass gain of 0.51 mg/cm².

Here $B=0.125$ and $2A\gamma=0.133$, so (8) gives exponents of $-0.485$ for $D_2$ and $1.485$ for $D_1$, about halfway between the two limits. The supply matters as strongly: raising $C_s-C_1$ by 20 %, with $C_1$ and all other inputs fixed, raises $k_p$ by 31 %. The narrow composition range of the nitride must therefore be known well before $k_p$ can be predicted well.

A real nitride need not have a constant $D_1$. Let $a$ depend on $c$ and have the mean $\bar a$ over the range from $C_1$ to $C_s$. Integrating $J=-a\,\partial c/\partial y$ across the layer gives $\bar a(C_s-C_1)=\int_0^YJ\,dy$. Conservation gives $J(y)=J_1+\int_y^Y(\partial c/\partial t)\,dy'$, so that

$$\bar a\,(C_s-C_1)=J_1Y+\int_0^Y y\,\frac{\partial c}{\partial t}\,dy.$$

Write $c=C_1+(C_s-C_1)\theta(\xi)$ with $\xi=y/Y$. Then $\partial c/\partial t=-(C_s-C_1)\,\xi\,\theta'\,\dot Y/Y$, and the last integral is $(C_s-C_1)Y\dot Y\,m$ with $m=-\int_0^1\xi^2\theta'd\xi=\int_0^1\xi^2d\theta$. Therefore

$$J_1=\frac{\bar a(C_s-C_1)}{Y}-m\,(C_s-C_1)\,\dot Y. \tag{11}$$

The leading term contains only the mean. The profile shape enters through $m$, which is $1/3$ for a straight profile and is the source of $S_1/3$ in $A$. Now let $a$ rise linearly from $0.5\,\bar a$ at $C_1$ to $1.5\,\bar a$ at $C_s$. For a thin layer the flux is nearly uniform, and integrating $(\tfrac12+\theta)\,d\theta=-d\xi$ gives $\xi=(1-\theta)(1+\theta/2)$. Then $m=\tfrac13+\tfrac1{12}+\tfrac1{120}=0.425$. The slow region next to the interface keeps the rest of the layer richer in nitrogen, and this extra storage lowers $k_p$. From (6) the relative change is $-2\gamma S_1(0.425-0.333)/(2A\gamma+B)=-0.12$ %, and numerical solution of the full problem gives the same value. With $S_1$ a hundred times larger, and $S_2$ and $\varphi$ held fixed, the change is $-10.6$ %. The mean suffices when the layer stores little nitrogen in its gradient.

The parameters are rough values for ammonia nitriding of nearly pure iron, at a nitriding potential where one nitride, Fe₄N, forms on ferrite. Layers of several micrometres after some hours are reasonable there, but $D_1$ and the composition range are the least certain inputs, and $k_p$ responds strongly to both. Many nitriding steels contain chromium or aluminium, which bind nitrogen in the diffusion zone, so a single $D_2$ and $C_2$ do not describe them. A second, nitrogen-richer nitride, pores and grain-boundary paths are also outside the model, and their effect is not estimated here.

The surface reaction can be the largest of the neglected effects that are sized here, depending on how the composition of the nitride follows the gas. Suppose the gas delivers the flux $k_s(c_g-c)$, in the same measure as $J$, where $c$ is the surface content of the metal and $c_g$ the content in equilibrium with the gas. On bare metal without initial nitrogen, the Laplace transform of the surface content is $c_gb/[s(b+\sqrt s)]$ with $b=k_s/\sqrt{D_2}$. This equals $c_g\{1/s-1/[\sqrt s(\sqrt s+b)]\}$, whose inverse is

$$c(t)=c_g\left[1-e^{b^2t}\operatorname{erfc}(b\sqrt t)\right].$$

Nitride can form once this reaches $C_2$. For the rough values $k_s=10^{-5}$ cm/s and $c_g=0.006$ that takes 7 min, which is short against 10 h. Afterwards we assume that the same law holds on the nitride, with the same $k_s$ and with $c$ now the content of metal that would be in equilibrium with the nitride's surface. The parabolic influx $W/2t$ then requires a drop $W/(2tk_s)$ at the surface. After 10 h this is 12 % of the available difference $c_g-C_2$. Since the influx falls as $t^{-1/2}$, the same ratio would be one at about 9 min, and (1) cannot hold that early. If the nitride's surface composition follows this metal-equivalent content linearly, the reaction lowers $C_s-C_1$ at the end by about 12 % of its assumed value. For a thin layer the reaction then acts as an extra nitride thickness in series. Let $\ell$ be this thickness, measured like $Y$. The supply is proportional to $1/(Y+\ell)$, while the loss, long after the incubation, still falls as $t^{-1/2}$, so (4) is then satisfied by $Y+\ell=2\gamma\sqrt{a_1t}$. The layer lags behind (1) by a constant thickness, which after 10 h is 12 % of the predicted one. At that time $Z^2/t$ is therefore about 23 % below $k_p$, while the slope $dZ^2/dt$ is only about 12 % below it. These figures rest on the linear link. Suppose instead that the nitrogen deficit $0.25-c$ of Fe₄N varies inversely with the metal-equivalent content, as for dilute vacancies. Then $C_s=0.249$ requires $c_g=7C_2=0.021$, the incubation lasts about 0.2 min, and after 10 h the lag is only 0.3 % and $Z^2/t$ is 0.6 % below $k_p$. Under the same law $c_g=0.006$ gives only $C_s=0.2465$, which lowers $k_p$ to 0.44 of the value above, with a lag of about 6 %. The size of the effect therefore depends on the nitriding potential and on the defect equilibrium of the nitride.

The metal must also be thick. In a plate nitrided from both faces, the two profiles add at the middle as long as they barely overlap. The content there reaches 1 % of $C_2$ after 10 h if the plate is 4.0 mm thick. In a much thinner plate the metal fills up, the loss fades, and growth speeds up relative to (1).

Stress acts in the same direction but weakly. If each dissolved atom adds 0.006 nm³ to a metal with $\Omega=0.0118$ nm³, the free linear strain at $C_2$ is $0.003\times0.006/(3\times0.0118)=5.1\times10^{-4}$. Held back elastically by the bulk, with a Young modulus of 170 GPa and a Poisson ratio of 0.3, it gives a compressive stress of 123 MPa in the plane. The mean pressure is two thirds of this, and its work on the added volume, divided by $k_BT$, lowers the solubility by 4.3 %. The lower solubility alone would raise $k_p$ by 4.2 %. With the strain taken at the lowered content, these two figures become 4.1 % and 4.0 %. The net effect is smaller, because the stress falls off with depth and so also drives nitrogen inward, which reduces the elastic estimate to 2.8 %. This is an upper estimate, since nearly pure iron at 823 K can relax such a stress by creep. Stress in the nitride itself is not included. The remaining inputs and intermediate values are in the numerical output.

## Calculated quantities

```
TESTS
root, field simulation / formula   0.4155 / 0.4157
largest profile difference         0.0015 N per metal atom
INPUTS (model metal, rough regime of ammonia nitriding of iron)
temperature                        823 K
time                               10 h
N per metal atom cs, c1            0.249, 0.243
N per metal atom c2, c0            0.003, 0.000
D1 nitride                         3.0e-10 cm2/s
D2 metal                           7.0e-08 cm2/s
volume ratio beta                  1.16
volume per metal atom in metal     0.0118 nm3
RESULTS
S1, S2                             0.0250, 0.0125
phi                                314.0
root gamma                         0.06532
thin-layer quadratic gamma         0.06532
supply term, loss term             0.3382, 0.2224
sqrt(pi)*gamma                     0.1158
parabolic constant kp              5.121e-12 cm2/s
same, converted                    1.843 um2/h
nitride thickness Z                4.29 um
consumed metal Y                   3.70 um
gamma without dissolution          0.11134
kp without dissolution             1.488e-11 cm2/s
thickness without dissolution      7.32 um
diffusion length 2*sqrt(D2*t)      1.00 mm
nitrogen uptake                    2.208e+19 atoms/cm2
mass gain                          0.514 mg/cm2
share of uptake in the metal       65.1 %
dln(kp)/dln(D1)                    1.485
dln(kp)/dln(D2)                    -0.485
kp change, cs-c1 raised by 20 %    30.6 %
NEGLECTED EFFECTS
kp shift, D1 varying 0.5-1.5 mean  -0.116 %
same with S1 100 times larger      -10.63 %
surface reaction coefficient       1e-05 cm/s
gas-equilibrium content of metal   0.006 N per metal atom
incubation time                    6.9 min
reaction drop / driving force, end 12.1 %
time at which that ratio is one    8.7 min
plate thickness, 1 % of c2 at core 3.99 mm
volume per dissolved N atom        0.006 nm3
Young modulus                      170 GPa
Poisson ratio                      0.3
compressive stress in metal        123 MPa
solubility change by stress        -4.3 %
kp shift by that change            4.2 %
```
